# Why tangential polarization must vanish on a sphere but not a torus: test program

```python
"""
Result under test: for a tangential polarization P on a closed surface,
    sum of indices of its zeros = (1/2 pi) * integral of K dA = chi,
chi = 2 on a sphere (a zero is forced), chi = 0 on a torus (none is forced).
K: Gaussian curvature; index: turns of P on one circuit around a zero.
u = P/|P|, v = n x u, n = outward normal; the turning form is A = v . du.
Example: Ps = polarization, xi = core length, a = Landau coefficient in
E = -a P + b P^3, chi_f = susceptibility at Ps, eps_b = background permittivity.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.special import eval_legendre
from mpmath import catalan

TWO_PI = 2 * np.pi
rng = np.random.default_rng(7)


def winding(x, y):
    angle = np.unwrap(np.arctan2(y, x))
    return int(round((angle[-1] - angle[0]) / TWO_PI))


def sphere_index(field, n0, eps=1e-5):
    """Turns of the tangential part of field around n0 on the unit sphere."""
    helper = np.eye(3)[np.argmin(abs(n0))]
    t1 = np.cross(n0, helper)
    t1 /= np.linalg.norm(t1)
    t2 = np.cross(n0, t1)
    s = np.linspace(0, TWO_PI, 4001)[:, None]
    pts = n0 + eps * (np.cos(s) * t1 + np.sin(s) * t2)
    pts /= np.linalg.norm(pts, axis=1)[:, None]
    f = field(pts)
    f = f - pts * np.sum(pts * f, axis=1)[:, None]
    return winding(f @ t1, f @ t2)


def all_zeros(a, M):
    """All unit n with a + M n = lam n: zeros of the tangential part."""
    k = np.arange(8)
    values = []
    for lam in 3 * np.exp(1j * TWO_PI * k / 8):
        B = lam * np.eye(3) - M
        d = np.linalg.det(B)
        w = d * np.linalg.solve(B, a.astype(complex))
        values.append(np.sum(w * w) - d * d)
    coeff = (np.fft.fft(values) / 8 / 3.0**k).real
    roots = np.roots(coeff[6::-1])
    real = roots[abs(roots.imag) < 1e-7].real
    return [np.linalg.solve(lam * np.eye(3) - M, a) for lam in real]


# Random fields on the sphere: complete list of zeros, indices by circuits
counts, sums = [], []
for _ in range(100):
    a_vec, M = rng.normal(size=3), rng.normal(size=(3, 3))
    zeros = all_zeros(a_vec, M)
    for n0 in zeros:
        assert abs(np.linalg.norm(n0) - 1) < 1e-5
        assert np.linalg.norm(np.cross(n0, a_vec + M @ n0)) < 1e-5
    counts.append(len(zeros))
    sums.append(sum(sphere_index(lambda r: a_vec + r @ M.T, n0)
                    for n0 in zeros))
assert min(counts) >= 1 and set(sums) == {2}

# A field with one single zero, at the north pole
north = np.array([0.0, 0.0, 1.0])


def single(r):
    return np.stack([1 - r[:, 2], 0 * r[:, 0], r[:, 0]], axis=1)


single_index = sphere_index(single, north)
assert single_index == 2
trial = rng.normal(size=(2000, 3))
trial /= np.linalg.norm(trial, axis=1)[:, None]
f = single(trial)
f = f - trial * np.sum(trial * f, axis=1)[:, None]
# the tangential strength equals 1 - z, so it is zero only at the pole
assert np.allclose(np.linalg.norm(f, axis=1), 1 - trial[:, 2], atol=1e-7)


def torus_frame(phi, theta):
    e1 = np.stack([-np.sin(phi), np.cos(phi), 0 * phi])
    e2 = np.stack([-np.sin(theta) * np.cos(phi),
                   -np.sin(theta) * np.sin(phi), np.cos(theta)])
    return e1, e2


def sphere_frame(theta, phi):
    e1 = np.stack([np.cos(theta) * np.cos(phi),
                   np.cos(theta) * np.sin(phi), -np.sin(theta)])
    e2 = np.stack([-np.sin(phi), np.cos(phi), 0 * phi])
    return e1, e2


# Constant vector projected on the torus: zeros where n is parallel to it
s = np.linspace(0, TWO_PI, 4001)
for _ in range(20):
    c = rng.normal(size=3)
    c /= np.linalg.norm(c)
    torus_indices = []
    for sign in (1, -1):
        th = np.arcsin(sign * c[2])
        ph = np.arctan2(sign * c[1], sign * c[0])
        for theta0, phi0 in ((th, ph), (np.pi - th, ph + np.pi)):
            e1, e2 = torus_frame(phi0 + 1e-5 * np.cos(s),
                                 theta0 + 1e-5 * np.sin(s))
            torus_indices.append(winding(c @ e1, c @ e2))
    assert sorted(torus_indices) == [-1, -1, 1, 1]


def circulation(frame, p, q, psi):
    e1, e2 = frame(p, q)
    n = np.cross(e1, e2, axis=0)
    u = np.cos(psi) * e1 + np.sin(psi) * e2
    v = np.cross(n, u, axis=0)
    return np.sum(0.5 * (v[:, 1:] + v[:, :-1]) * np.diff(u, axis=1))


# Curl identity: circulation of A = minus the enclosed curvature
t = np.linspace(0, 1, 5001)
p0, p1, q0, q1 = 0.3, 1.2, 0.2, 1.1
p = np.concatenate([p0 + (p1 - p0) * t, p1 + 0 * t,
                    p1 + (p0 - p1) * t, p0 + 0 * t])
q = np.concatenate([q0 + 0 * t, q0 + (q1 - q0) * t,
                    q1 + 0 * t, q1 + (q0 - q1) * t])
psi = np.sin(2 * p) + 0.7 * np.cos(3 * q)
circ_t = circulation(torus_frame, p, q, psi)
curv_t = (p1 - p0) * (np.sin(q1) - np.sin(q0))
circ_s = circulation(sphere_frame, p, q, psi)
curv_s = (np.cos(p0) - np.cos(p1)) * (q1 - q0)
assert abs(circ_t + curv_t) < 1e-5 and abs(circ_s + curv_s) < 1e-5
# A circuit enclosing the vortex zero: 2 pi * index - enclosed curvature
colat = np.pi / 3
circ_v = circulation(sphere_frame, colat + 0 * s, s, np.pi / 2 + 0 * s)
assert abs(circ_v - (TWO_PI - TWO_PI * (1 - np.cos(colat)))) < 1e-5

# Total curvature from the fundamental forms
U, V = sp.symbols("U V", real=True)


def curvature_density(r):
    ru, rv = r.diff(U), r.diff(V)
    N = ru.cross(rv)
    top = ru.diff(U).dot(N) * rv.diff(V).dot(N) - ru.diff(V).dot(N)**2
    return sp.lambdify((U, V), top / N.dot(N)**sp.Rational(3, 2), "numpy")


def integrate(func, ulim, vlim, m=100):
    x, w = np.polynomial.legendre.leggauss(m)
    hu, hv = (ulim[1] - ulim[0]) / 2, (vlim[1] - vlim[0]) / 2
    uu, vv = np.meshgrid(ulim[0] + hu * (x + 1), vlim[0] + hv * (x + 1),
                         indexing="ij")
    return hu * hv * np.sum(np.outer(w, w) * func(uu, vv))


R_ball, R_ring, r_ring = 10.0, 10.0, 4.0   # nm


def ellipsoid(ax, by, cz):
    return sp.Matrix([ax * sp.sin(U) * sp.cos(V),
                      by * sp.sin(U) * sp.sin(V), cz * sp.cos(U)])


ring = sp.Matrix([(10 + 4 * sp.cos(V)) * sp.cos(U),
                  (10 + 4 * sp.cos(V)) * sp.sin(U), 4 * sp.sin(V)])
full = (0, TWO_PI)
chi_ball = integrate(curvature_density(ellipsoid(10, 10, 10)),
                     (0, np.pi), full) / TWO_PI
chi_ell = integrate(curvature_density(ellipsoid(8, 10, 13)),
                    (0, np.pi), full) / TWO_PI
K_ring = curvature_density(ring)
assert abs(K_ring(0.4, 2.0) - np.cos(2.0)) < 1e-10
outer = integrate(K_ring, full, (-np.pi / 2, np.pi / 2)) / TWO_PI
inner = integrate(K_ring, full, (np.pi / 2, 3 * np.pi / 2)) / TWO_PI
assert abs(chi_ball - 2) < 1e-8 and abs(chi_ell - 2) < 1e-6
assert abs(outer - 2) < 1e-8 and abs(inner + 2) < 1e-8

# Ring field Ps e_phi: tangential, divergence-free, constant length
X, Y, Z = sp.symbols("X Y Z", positive=True)
rho = sp.sqrt(X**2 + Y**2)
e_phi = (-Y / rho, X / rho, sp.Integer(0))
level = (rho - 10)**2 + Z**2
assert sp.simplify(sum(sp.diff(f_, x_) for f_, x_ in
                       zip(e_phi, (X, Y, Z)))) == 0
assert sp.simplify(sum(f_ * sp.diff(level, x_) for f_, x_ in
                       zip(e_phi, (X, Y, Z)))) == 0
assert sp.simplify(sum(f_**2 for f_ in e_phi)) == 1

# Worked example, rough perovskite-like round parameters
Ps, xi = 0.5, 1.0                # C/m^2, nm
chi_f, eps_b, cell, T = 100.0, 10.0, 0.4, 300.0


def vortex(r):
    d = np.hypot(r[:, 0], r[:, 1])
    amp = Ps * np.tanh(R_ball * d / xi) / d
    return np.stack([-r[:, 1] * amp, r[:, 0] * amp, 0 * d], axis=1)


pole_indices = [sphere_index(vortex, north), sphere_index(vortex, -north)]
assert pole_indices == [1, 1]
half_radius = xi * np.arctanh(0.5)
spot_fraction = 1 - np.sqrt(1 - (half_radius / R_ball)**2)  # both poles

# Landau well: coercive field and depth
a = 1 / (2 * const.epsilon_0 * chi_f)
b = a / Ps**2
E_c = 2 * a * Ps / (3 * np.sqrt(3))
P_grid = np.linspace(0, Ps, 100001)
assert abs(np.max(a * P_grid - b * P_grid**3) / E_c - 1) < 1e-6
depth = a * Ps**2 / 4
well = -a * P_grid**2 / 2 + b * P_grid**4 / 4
assert abs(-np.min(well) / depth - 1) < 1e-8
depth_eV = depth * 1e-27 / const.e
kT = const.k * T / const.e

# Escaped core: P_z = Ps sech(rho/xi), hence bound charge at the poles
mu, w = np.polynomial.legendre.leggauss(800)


def sigma(m):
    return Ps * m / np.cosh(R_ball * np.sqrt(1 - m**2) / xi)


m_half = (mu + 1) / 2
Q = TWO_PI * (R_ball * 1e-9)**2 * np.sum(w / 2 * sigma(m_half))
Q_formula = 4 * np.pi * float(catalan) * Ps * (xi * 1e-9)**2
assert abs(Q / Q_formula - 1) < 1e-3      # exponentially small outer tail
E_flat = Ps / (const.epsilon_0 * (eps_b + 1))
E_sphere = sigma_pole = 0.0
for l in range(1, 201):
    s_l = (2 * l + 1) / 2 * np.sum(w * sigma(mu) * eval_legendre(l, mu))
    sigma_pole += s_l
    E_sphere += s_l * l / (const.epsilon_0 * ((eps_b + 1) * l + 1))
assert abs(sigma_pole / Ps - 1) < 1e-6    # Legendre series has converged
assert abs(E_sphere / E_flat - 1) < 0.05  # flat formula omits curvature
assert E_sphere > E_c
tilt = E_c / E_sphere

# Ring: bending lowers |P|; gradient coefficient G = a xi^2 / 2
x = sp.symbols("x")
th = sp.tanh(x)
assert sp.expand(sp.diff(th, x, 2) / 2 + th - th**3) == 0
rho_in, rho_out = R_ring - r_ring, R_ring + r_ring
drop = 1 - np.sqrt(1 - xi**2 / (2 * rho_in**2))
grid = np.linspace(rho_in, rho_out, 200)
sol = solve_bvp(
    lambda r, y: np.vstack([y[1], -y[1] / r + y[0] / r**2
                            - 2 / xi**2 * (y[0] - y[0]**3)]),
    lambda ya, yb: np.array([ya[1], yb[1]]),
    grid, np.vstack([np.ones(200), np.zeros(200)]), tol=1e-8)
assert sol.success
drop_bvp = 1 - sol.sol(rho_in)[0]
# the local formula omits radial derivatives near the free edge
assert drop_bvp > 0 and abs(drop - drop_bvp) < 2e-3

MV_cm = 1e8
print("TOPOLOGY")
print(f"random fields tested on sphere: {len(counts)}")
print(f"zeros per field, fewest and most: {min(counts)}, {max(counts)}")
print(f"index sums found on sphere: {sorted(set(sums))}")
print(f"index of the single-zero field: {single_index}")
print(f"vortex indices at north, south pole: {pole_indices}")
print(f"constant vector on torus, indices: {sorted(torus_indices)}")
print(f"curvature/(2 pi), sphere: {chi_ball:.6f}")
print(f"curvature/(2 pi), ellipsoid 8,10,13 nm: {chi_ell:.6f}")
print(f"curvature/(2 pi), torus outer half: {outer:.6f}")
print(f"curvature/(2 pi), torus inner half: {inner:.6f}")
print(f"torus patch: circulation {circ_t:.5f}, curvature {curv_t:.5f}")
print(f"sphere patch: circulation {circ_s:.5f}, curvature {curv_s:.5f}")
print(f"vortex circulation at colatitude 60 deg: {circ_v:.5f} rad")
print("EXAMPLE INPUTS")
print(f"sphere radius: {R_ball:.1f} nm")
print(f"ring major, minor radius: {R_ring:.1f}, {r_ring:.1f} nm")
print(f"polarization Ps: {Ps * 100:.1f} uC/cm2")
print(f"core length xi: {xi:.1f} nm")
print(f"susceptibility, background permittivity: {chi_f:.0f}, {eps_b:.0f}")
print(f"lattice cell, temperature: {cell:.1f} nm, {T:.0f} K")
print("SPHERE: WEAK SPOTS")
print(f"diameter with |P| < Ps/2, assumed tanh profile: {2 * half_radius:.3f} nm")
print(f"cells across that spot: {2 * half_radius / cell:.2f}")
print(f"surface share of both spots: {100 * spot_fraction:.3f} %")
print("NEGLECTED EFFECTS")
print(f"escaped core, charge per pole: {Q / const.e:.1f} e")
print(f"depolarizing field at pole, flat: {E_flat / MV_cm:.1f} MV/cm")
print(f"same, whole sphere: {E_sphere / MV_cm:.1f} MV/cm")
print(f"Landau coercive field: {E_c / MV_cm:.2f} MV/cm")
print(f"screening where full-core field = E_c: {100 * (1 - tilt):.1f} %")
print(f"normal part with unscreened field E_c: {100 * tilt:.1f} % of Ps")
print(f"normal part with unscreened field E_c: {100 * tilt * Ps:.2f} uC/cm2")
print(f"Landau well depth: {depth_eV:.3f} eV/nm3")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"well depth in xi^3 over kT: {depth_eV * xi**3 / kT:.1f}")
print(f"ring, drop of |P| at inner rim, local: {100 * drop:.2f} %")
print(f"same, boundary-value solution: {100 * drop_bvp:.2f} %")
print("OK")
```

Printed output:

```
TOPOLOGY
random fields tested on sphere: 100
zeros per field, fewest and most: 2, 6
index sums found on sphere: [2]
index of the single-zero field: 2
vortex indices at north, south pole: [1, 1]
constant vector on torus, indices: [-1, -1, 1, 1]
curvature/(2 pi), sphere: 2.000000
curvature/(2 pi), ellipsoid 8,10,13 nm: 2.000000
curvature/(2 pi), torus outer half: 2.000000
curvature/(2 pi), torus inner half: -2.000000
torus patch: circulation -0.62328, curvature 0.62328
sphere patch: circulation -0.53368, curvature 0.53368
vortex circulation at colatitude 60 deg: 3.14159 rad
EXAMPLE INPUTS
sphere radius: 10.0 nm
ring major, minor radius: 10.0, 4.0 nm
polarization Ps: 50.0 uC/cm2
core length xi: 1.0 nm
susceptibility, background permittivity: 100, 10
lattice cell, temperature: 0.4 nm, 300 K
SPHERE: WEAK SPOTS
diameter with |P| < Ps/2, assumed tanh profile: 1.099 nm
cells across that spot: 2.75
surface share of both spots: 0.151 %
NEGLECTED EFFECTS
escaped core, charge per pole: 35.9 e
depolarizing field at pole, flat: 51.3 MV/cm
same, whole sphere: 50.5 MV/cm
Landau coercive field: 1.09 MV/cm
screening where full-core field = E_c: 97.9 %
normal part with unscreened field E_c: 2.1 % of Ps
normal part with unscreened field E_c: 1.07 uC/cm2
Landau well depth: 0.220 eV/nm3
thermal energy kT: 0.0259 eV
well depth in xi^3 over kT: 8.5
ring, drop of |P| at inner rim, local: 0.70 %
same, boundary-value solution: 0.60 %
OK
```
